# Thomas-Fermi screening length in heavily doped six-valley silicon: verification in Python

```python
"""Zero-temperature Thomas-Fermi screening in six-valley n-type silicon.

Result under test: lam = sqrt(eps / (e^2 g)), about 0.57 nm, where
  eps = absolute lattice permittivity,
  g   = density of states at the Fermi level (all spins and valleys),
  n   = electron density, kF = Fermi wave number, EF = Fermi energy.
Internal units: nm and eV. U is the depth of the electron's potential well.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_bvp
from scipy.optimize import brentq
from scipy.special import expit

# Inputs
density_cm3 = 1e20
n = density_cm3 * 1e-21                 # electrons per nm^3
valleys = 6
mass = 0.32                            # density-of-states mass / m0
eps_r = 11.7
mass_t = 0.19                          # rough transverse mass / m0
mass_l = mass**3 / mass_t**2           # keeps the density-of-states mass
alpha = 0.5                            # rough nonparabolicity, 1/eV
room_T = 300.0

# e^2/eps in eV nm, its Coulomb form, and hbar^2/(2m) in eV nm^2
e2_eps = const.e / (const.epsilon_0 * eps_r) * 1e9
coulomb = e2_eps / (4 * np.pi)
h2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
h2_2m = h2_2m0 / mass
kB = const.k / const.e


def fermi_screening(dens, n_valleys):
    """Return kF, EF, density of states and screening length."""
    k = (3 * np.pi**2 * dens / n_valleys) ** (1 / 3)
    energy = h2_2m * k**2
    dos = 3 * dens / (2 * energy)
    return k, energy, dos, 1 / np.sqrt(e2_eps * dos)


kF, EF, g, lam = fermi_screening(n, valleys)
lam_one_valley = fermi_screening(n, 1)[3]
assert abs(lam - 0.57) < 0.005

# Explicit count of ellipsoidal plane-wave states in a periodic box
box = 400.0
dk = 2 * np.pi / box
long_k = dk * np.arange(-110, 111)
tran_k = dk * np.arange(-50, 51)
energies = h2_2m0 * (long_k[:, None, None]**2 / mass_l
                     + (tran_k[None, :, None]**2
                        + tran_k[None, None, :]**2) / mass_t)


def counted_density(energy):
    return 2 * valleys * np.count_nonzero(energies <= energy) / box**3


n_count = counted_density(EF)
g_count = (counted_density(1.1 * EF) - counted_density(0.9 * EF)) / (0.2 * EF)
lam_count = 1 / np.sqrt(e2_eps * g_count)
# tolerances allow for the discrete surface of the counted ellipsoid
assert abs(n_count / n - 1) < 3e-3
assert abs(g_count / g - 1) < 1e-2
assert abs(lam_count / lam - 1) < 5e-3


# Nonlinear radial Poisson equation; y = r U / (Z coulomb), r = s^2
def radial_solution(charge):
    def rhs(s, v):
        y, slope = v
        filled = np.maximum(s**2 + charge * coulomb * y / EF, 0) ** 1.5
        return np.vstack((2 * s * slope,
                          8 * np.pi * n / charge * (filled - s**3)))

    def ends(a, b):
        return np.array([a[0] - 1, b[0]])

    s = np.linspace(0, np.sqrt(8.0), 400)
    guess = np.exp(-s**2)              # deliberately not the derived length
    sol = solve_bvp(rhs, ends, s, np.vstack((guess, -guess)),
                    tol=1e-6, max_nodes=20000)
    assert sol.success
    return lambda r: sol.sol(np.sqrt(r))[0]


weak = radial_solution(1e-3)
for multiple in (0.3, 1.0, 2.0, 4.0):
    assert abs(weak(multiple * lam) / np.exp(-multiple) - 1) < 5e-3
y_yukawa = np.exp(-1)
y_donor = float(radial_solution(1.0)(lam))
assert 0 < y_donor < y_yukawa


# Finite-temperature screening at fixed density
def thermal_length(T):
    kT = kB * T

    def dens(eta):
        def integrand(t):
            return 2 * t**2 * expit(eta - t**2)
        edge = np.sqrt(max(eta, 1.0))
        top = np.sqrt(max(eta, 0.0) + 45)
        total = sum(quad(integrand, a, b, epsabs=1e-13, epsrel=1e-11,
                         limit=300)[0] for a, b in ((0, edge), (edge, top)))
        return 1.5 * n * (kT / EF) ** 1.5 * total

    eta = brentq(lambda x: dens(x) - n, -20, EF / kT + 5, xtol=1e-11)
    h = 0.01
    dn_dmu = (dens(eta + h) - dens(eta - h)) / (2 * h * kT)
    return 1 / np.sqrt(e2_eps * dn_dmu), eta * kT


def debye_length(T):
    return np.sqrt(kB * T / (e2_eps * n))


assert abs(thermal_length(10.0)[0] / lam - 1) < 1e-3
assert abs(thermal_length(1e5)[0] / debye_length(1e5) - 1) < 1e-3
lam_room, mu_room = thermal_length(room_T)
assert lam_room > lam


# Static response at finite wave number, isotropic valleys
def lindhard(q):
    x = q / (2 * kF)
    return 0.5 + (1 - x**2) / (4 * x) * np.log(abs((1 + x) / (1 - x)))


q_screen = 1 / lam
assert q_screen > 2 * kF               # energy denominators stay positive
direct = dblquad(lambda c, k: k**2 * 2 / (h2_2m * (q_screen**2
                 + 2 * k * q_screen * c)), 0, kF, -1, 1)[0]
direct *= 2 * valleys / (4 * np.pi**2)
response_ratio = direct / g
assert abs(response_ratio - lindhard(q_screen)) < 1e-5

q_small = 0.1 * kF


def log_integrand(k):
    return k * np.log(abs((q_small + 2 * k) / (q_small - 2 * k)))


small = sum(quad(log_integrand, a, b, limit=300)[0]
            for a, b in ((0, q_small / 2), (q_small / 2, kF)))
small *= 2 * valleys / (4 * np.pi**2 * h2_2m * q_small)
assert abs(small / g - 1) < 2e-3       # long-wavelength limit is g


def screened_fraction(r, response):
    """r U / coulomb for a unit charge, by inverse Fourier transform."""
    def integrand(q):
        s = response(q) / lam**2
        return np.sin(q * r) / q * s / (q**2 + s)
    total = sum(quad(integrand, a, b, limit=1000)[0]
                for a, b in ((0, 2 * kF), (2 * kF, 200.0)))
    return 1 - 2 / np.pi * total


assert abs(screened_fraction(lam, lambda q: 1.0) - y_yukawa) < 1e-4
y_lindhard = screened_fraction(lam, lindhard)
assert y_lindhard > y_yukawa


# Unscreened exchange, isotropic valleys: chemical potential from the
# self-energy at kF
def mu_exchange(dens):
    k, energy = fermi_screening(dens, valleys)[:2]
    integral = quad(lambda p: p / k * np.log((k + p) / (k - p)),
                    0, k, epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    return energy - coulomb / np.pi * integral


step = 0.01 * n
dmu_dn = (mu_exchange(n + step) - mu_exchange(n - step)) / (2 * step)
lam_exchange = np.sqrt(dmu_dn / e2_eps)
exchange_share = coulomb * kF / (2 * np.pi * EF)
assert abs(lam_exchange / (lam * np.sqrt(1 - exchange_share)) - 1) < 1e-3

# Nonparabolic band E(1 + alpha E) = hbar^2 k^2/(2m), same kF
EF_np = brentq(lambda E: E * (1 + alpha * E) - EF, 0, EF)


def density_np(E):
    return valleys * (E * (1 + alpha * E) / h2_2m) ** 1.5 / (3 * np.pi**2)


dE = 1e-4 * EF_np
g_np = (density_np(EF_np + dE) - density_np(EF_np - dE)) / (2 * dE)
lam_np = 1 / np.sqrt(e2_eps * g_np)
assert abs(g_np / (g * (1 + 2 * alpha * EF_np)) - 1) < 1e-6

electrons_inside = 4 * np.pi / 3 * lam**3 * n
spacing_radius = (3 / (4 * np.pi * n)) ** (1 / 3)

print(f"Electron density: {density_cm3:.1e} cm^-3 = {n:.3f} nm^-3")
print(f"Number of valleys: {valleys}")
print(f"Density per valley: {n / valleys:.6f} nm^-3")
print(f"Density-of-states mass: {mass:.2f} m0")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"hbar^2/(2 m0): {h2_2m0:.6f} eV nm^2")
print(f"hbar^2/(2 m): {h2_2m:.5f} eV nm^2")
print(f"e^2/eps: {e2_eps:.4f} eV nm")
print(f"e^2/(4 pi eps): {coulomb:.5f} eV nm")
print(f"Fermi wave number kF: {kF:.4f} nm^-1")
print(f"Fermi energy EF: {EF:.5f} eV")
print(f"Density of states g: {g:.4f} eV^-1 nm^-3")
print(f"1/lambda^2: {1 / lam**2:.4f} nm^-2")
print(f"Screening length lambda: {lam:.4f} nm = {lam * 10:.3f} angstrom")
print("-- state count in a periodic box --")
print(f"Masses ml, mt: {mass_l:.4f}, {mass_t:.2f} m0")
print(f"Box edge: {box:.0f} nm")
print(f"Counted density: {n_count:.5f} nm^-3")
print(f"Counted density of states: {g_count:.4f} eV^-1 nm^-3")
print(f"Length from count: {lam_count:.4f} nm")
print("-- common errors --")
print(f"Length if one valley assumed: {lam_one_valley:.4f} nm")
print(f"One-valley / six-valley ratio: {lam_one_valley / lam:.4f}")
print(f"Classical Debye length, 300 K: {debye_length(room_T):.4f} nm")
print("-- neglected effects, one at a time --")
print(f"kT at 300 K: {kB * room_T:.5f} eV")
print(f"EF/kT at 300 K: {EF / (kB * room_T):.3f}")
print(f"Chemical potential at 300 K: {mu_room:.5f} eV")
print(f"Length at 300 K: {lam_room:.4f} nm")
print(f"Change from 300 K: {100 * (lam_room / lam - 1):.1f} %")
print(f"Wave number 1/lambda: {q_screen:.4f} nm^-1")
print(f"2 kF: {2 * kF:.4f} nm^-1")
print(f"Response at q=1/lambda over g: {response_ratio:.4f}")
print(f"Screened/bare at r=lambda, exponential: {y_yukawa:.4f}")
print(f"Screened/bare at r=lambda, Lindhard: {y_lindhard:.4f}")
print(f"Screened/bare at r=lambda, nonlinear TF: {y_donor:.4f}")
print(f"Exponential well depth at r=lambda: {coulomb*y_yukawa/lam:.5f} eV")
print(f"That depth over EF: {coulomb * y_yukawa / lam / EF:.3f}")
print(f"Exchange reduction of dmu/dn: {100 * exchange_share:.1f} %")
print(f"Length with unscreened exchange: {lam_exchange:.4f} nm")
print(f"Change from exchange: {100 * (lam_exchange / lam - 1):.1f} %")
print(f"Nonparabolicity: {alpha:.1f} eV^-1")
print(f"Nonparabolic Fermi energy: {EF_np:.5f} eV")
print(f"Length with nonparabolicity: {lam_np:.4f} nm")
print(f"Change from nonparabolicity: {100 * (lam_np / lam - 1):.1f} %")
print(f"Electrons in sphere of radius lambda: {electrons_inside:.4f}")
print(f"Radius of sphere per donor: {spacing_radius:.4f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Electron density: 1.0e+20 cm^-3 = 0.100 nm^-3
Number of valleys: 6
Density per valley: 0.016667 nm^-3
Density-of-states mass: 0.32 m0
Relative permittivity: 11.7
hbar^2/(2 m0): 0.038100 eV nm^2
hbar^2/(2 m): 0.11906 eV nm^2
e^2/eps: 1.5466 eV nm
e^2/(4 pi eps): 0.12307 eV nm
Fermi wave number kF: 0.7902 nm^-1
Fermi energy EF: 0.07435 eV
Density of states g: 2.0175 eV^-1 nm^-3
1/lambda^2: 3.1202 nm^-2
Screening length lambda: 0.5661 nm = 5.661 angstrom
-- state count in a periodic box --
Masses ml, mt: 0.9077, 0.19 m0
Box edge: 400 nm
Counted density: 0.10001 nm^-3
Counted density of states: 2.0199 eV^-1 nm^-3
Length from count: 0.5658 nm
-- common errors --
Length if one valley assumed: 1.0287 nm
One-valley / six-valley ratio: 1.8171
Classical Debye length, 300 K: 0.4088 nm
-- neglected effects, one at a time --
kT at 300 K: 0.02585 eV
EF/kT at 300 K: 2.876
Chemical potential at 300 K: 0.06559 eV
Length at 300 K: 0.6041 nm
Change from 300 K: 6.7 %
Wave number 1/lambda: 1.7664 nm^-1
2 kF: 1.5805 nm^-1
Response at q=1/lambda over g: 0.3389
Screened/bare at r=lambda, exponential: 0.3679
Screened/bare at r=lambda, Lindhard: 0.5141
Screened/bare at r=lambda, nonlinear TF: 0.3056
Exponential well depth at r=lambda: 0.07998 eV
That depth over EF: 1.076
Exchange reduction of dmu/dn: 20.8 %
Length with unscreened exchange: 0.5038 nm
Change from exchange: -11.0 %
Nonparabolicity: 0.5 eV^-1
Nonparabolic Fermi energy: 0.07178 eV
Length with nonparabolicity: 0.5468 nm
Change from nonparabolicity: -3.4 %
Electrons in sphere of radius lambda: 0.0760
Radius of sphere per donor: 1.3365 nm
ALL CHECKS PASSED
```
